# Parabolic Oxide Growth with a Log-Log Slope below One Half: verification in Python

```python
# Result under test: if an oxide grows parabolically, dx/dt = k/(2x), from an
# initial thickness x0 > 0, the log-log slope of total thickness against run time,
#     p = d ln x / d ln t = k t / (2 (x0^2 + k t)),
# is below 1/2 at every finite time, although the kinetics are parabolic.
# Symbols: x total thickness (nm), t run time (h), k parabolic constant (nm^2/h),
# A interface-reaction length (nm) in dx/dt = k/(2x + A), eps = dissolved oxidant
# concentration / oxidant content of the oxide, rho = resistance per thickness of
# the old oxide relative to the new one.
# Parameters are round, rough values in the regime of wet oxidation of silicon.
import numpy as np
from scipy.constants import Boltzmann, elementary_charge
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

k = 5.0e5
x0 = 300.0
times = np.array([0.25, 0.5, 1.0, 2.0, 4.0])
LOG_STEP = 1e-3


def grow(rate, t_end):
    """Thickness at t_end from numerical integration of dx/dt = rate(t, x)."""
    sol = solve_ivp(lambda t, x: rate(t, x), (0.0, t_end), [x0],
                    method="DOP853", rtol=1e-11, atol=1e-9)
    assert sol.success
    return sol.y[0, -1]


def measured_slope(rate, t, subtract=0.0):
    """Central difference of ln(x - subtract) with respect to ln t."""
    later = grow(rate, t * np.exp(LOG_STEP)) - subtract
    earlier = grow(rate, t * np.exp(-LOG_STEP)) - subtract
    return np.log(later / earlier) / (2 * LOG_STEP)


def parabolic(t, x):
    return k / (2 * x)


def with_reaction(A):
    return lambda t, x: k / (2 * x + A)


def with_old_oxide(rho):
    return lambda t, x: k / (2 * (rho * x0 + (x - x0)))


def slope_formula(t):
    return k * t / (2 * (x0**2 + k * t))


# Local slopes of total and added thickness
x_data = np.array([grow(parabolic, t) for t in times])
slope_total = np.array([measured_slope(parabolic, t) for t in times])
slope_added = np.array([measured_slope(parabolic, t, x0) for t in times])
assert np.allclose(x_data, np.sqrt(x0**2 + k * times), rtol=1e-8)
assert np.allclose(slope_total, slope_formula(times), atol=1e-5)
assert np.allclose(slope_total, 0.5 * (1 - x0**2 / x_data**2), atol=1e-5)
assert np.allclose(slope_added, 0.5 + x0 / (2 * x_data), atol=1e-5)
for t in (1e-3, 1e-2, 30.0, 300.0):
    assert 0 < measured_slope(parabolic, t) < 0.5

# Shifted time origin restores one half
tau = x0**2 / k
for t in times:
    t_late = (t + tau) * np.exp(LOG_STEP) - tau
    t_early = (t + tau) * np.exp(-LOG_STEP) - tau
    shifted = np.log(grow(parabolic, t_late) / grow(parabolic, t_early))
    assert abs(shifted / (2 * LOG_STEP) - 0.5) < 1e-5


# Time at which a chosen slope is reached
def time_for_slope(p):
    return tau * 2 * p / (1 - 2 * p)


for p in (1 / 3, 0.49):
    assert abs(measured_slope(parabolic, time_for_slope(p)) - p) < 1e-5


# Least-squares slope as a weighted average of local slopes
def averaged_slope(t_set):
    u = np.log(t_set)
    dev = u - u.mean()
    total, weight_sum = 0.0, 0.0
    for j in range(len(u) - 1):
        density = dev[j + 1:].sum() / (dev**2).sum()
        assert density >= 0
        part = quad(lambda v: slope_formula(np.exp(v)), u[j], u[j + 1])[0]
        total += density * part
        weight_sum += density * (u[j + 1] - u[j])
    assert abs(weight_sum - 1) < 1e-12
    return total


irregular = np.array([0.07, 0.3, 0.36, 1.9, 2.2, 7.0])
x_irregular = np.array([grow(parabolic, t) for t in irregular])
fit_irregular = np.polyfit(np.log(irregular), np.log(x_irregular), 1)[0]
assert abs(fit_irregular - averaged_slope(irregular)) < 1e-7
assert fit_irregular < 0.5
p_fit, log_prefactor = np.polyfit(np.log(times), np.log(x_data), 1)
assert abs(p_fit - averaged_slope(times)) < 1e-7 and p_fit < 0.5
power_law = np.exp(log_prefactor) * times**p_fit
misfit = np.max(np.abs(power_law / x_data - 1))
x16_power = np.exp(log_prefactor) * 16.0**p_fit
x16_true = grow(parabolic, 16.0)

# Straight line in x^2 and the effect of 1 percent thickness noise
k_fit, intercept = np.polyfit(times, x_data**2, 1)
assert abs(k_fit / k - 1) < 1e-6 and abs(intercept / x0**2 - 1) < 1e-6
noise = 0.01
log_dev = np.log(times) - np.log(times).mean()
slope_error = noise / np.sqrt((log_dev**2).sum())
rng = np.random.default_rng(7)
noisy = x_data[:, None] * np.exp(noise * rng.standard_normal((5, 20000)))
noisy_slopes = np.polyfit(np.log(times), np.log(noisy), 1)[0]
assert abs(noisy_slopes.std() / slope_error - 1) < 0.03
noisy_k, noisy_c = np.polyfit(times, noisy**2, 1, w=1 / x_data**2)
assert noisy_c.min() > 0
x0_scatter = np.sqrt(noisy_c).std()
k_scatter = noisy_k.std()


# Rate against thickness: parabolic and cubic laws, both from x0
def rate_exponent(law):
    d = 1e-4
    speed = [(law(t + d) - law(t - d)) / (2 * d) for t in (1.0, 2.0)]
    return np.log(speed[1] / speed[0]) / np.log(law(2.0) / law(1.0))


cubic_k = x_data[2]**3 - x0**3
q_parabolic = rate_exponent(lambda t: np.sqrt(x0**2 + k * t))
q_cubic = rate_exponent(lambda t: np.cbrt(x0**3 + cubic_k * t))
assert abs(q_parabolic + 1) < 1e-5 and abs(q_cubic + 2) < 1e-5


# Moving-boundary diffusion through oxide that starts empty of oxidant
def diffusion_growth(eps, s_end, n=60):
    """x/x0 at scaled time s = k t/x0^2, with k = 2 D eps."""
    h = 1.0 / n
    xi = np.linspace(0, 1, n + 1)[1:-1]

    def rhs(s, y):
        ell = y[-1]
        c = np.concatenate(([1.0], y[:-1], [0.0]))
        end_gradient = (c[-3] - 4 * c[-2]) / (2 * h)
        speed = -end_gradient / (2 * ell)
        curvature = (c[2:] - 2 * c[1:-1] + c[:-2]) / h**2
        gradient = (c[2:] - c[:-2]) / (2 * h)
        dc = curvature / (2 * eps * ell**2) + xi * speed / ell * gradient
        return np.append(dc, speed)

    start = np.append(np.zeros(n - 1), 1.0)
    sol = solve_ivp(rhs, (0, s_end), start, method="BDF",
                    rtol=1e-7, atol=1e-9)
    assert sol.success
    return sol.y[-1, -1]


eps_test = 0.01
for s in (1.0, 5.0):
    ratio = diffusion_growth(eps_test, s)**2 / (1 + s)
    assert abs(ratio * (1 + eps_test / 3) - 1) < 2e-4
eps = 1e-3
diffusivity = k / (2 * eps)
lag_seconds = 3600 * x0**2 / (6 * diffusivity)


# Interface reaction and unlike old oxide: where the slope crosses one half
def crossing(rate, t_low, t_high):
    t = brentq(lambda v: measured_slope(rate, v) - 0.5, t_low, t_high,
               xtol=1e-6)
    return t, grow(rate, t)


reaction_rows = []
for A in (100.0, 200.0):
    t_cross, x_cross = crossing(with_reaction(A), 1.0, 40.0)
    assert abs(x_cross / (2 * x0 * (1 + x0 / A)) - 1) < 1e-3
    x_A = np.array([grow(with_reaction(A), t) for t in times])
    p_A = np.polyfit(np.log(times), np.log(x_A), 1)[0]
    line_k, line_c = np.polyfit(times, x_A**2, 1)
    assert line_c > 0
    p_end = measured_slope(with_reaction(A), times[-1])
    assert p_end < 0.5 and p_A < 0.5
    reaction_rows.append((A, p_A, p_end, t_cross, x_cross,
                          line_k, np.sqrt(line_c)))
rho = 1.5
t_rho, x_rho = crossing(with_old_oxide(rho), 0.5, 40.0)
assert abs(x_rho / (x0 * (2 + 1 / (rho - 1))) - 1) < 1e-3
for t in (0.1, 1.0, 10.0, 100.0):
    assert measured_slope(with_old_oxide(0.5), t) < 0.5


# Growth that starts after the clock
def late_slope(delay, t):
    later = grow(parabolic, t * np.exp(LOG_STEP) - delay)
    earlier = grow(parabolic, t * np.exp(-LOG_STEP) - delay)
    return np.log(later / earlier) / (2 * LOG_STEP)


delay = 1.0 / 60
p_late = late_slope(delay, times[0])
assert p_late < 0.5
assert late_slope(0.9 * tau, 1.0) < 0.5 < late_slope(1.1 * tau, 1.0)

# Furnace temperature rising steadily during the run
temperature, drift, activation = 1370.0, 5.0, 0.8
kT_per_K = Boltzmann / elementary_charge


def drifting_k(t, rise=drift):
    T = temperature + rise * t / times[-1]
    return k * np.exp(-activation / kT_per_K * (1 / T - 1 / temperature))


def drift_excess(rise):
    t = times[-1]
    return t * drifting_k(t, rise) - quad(drifting_k, 0, t, args=(rise,))[0]


p_drift = measured_slope(lambda t, x: drifting_k(t) / (2 * x), times[-1])
for rise in (drift, 40.0):
    p_rise = measured_slope(lambda t, x: drifting_k(t, rise) / (2 * x),
                            times[-1])
    assert (p_rise < 0.5) == (drift_excess(rise) < x0**2)
assert p_drift < 0.5
rise_limit = brentq(lambda r: drift_excess(r) - x0**2, 1.0, 60.0)

print(f"parabolic constant k = {k:.3e} nm^2/h")
print(f"initial oxide x0 = {x0:.0f} nm")
print(f"time shift x0^2/k = {tau:.3f} h = {60 * tau:.1f} min")
print("t (h) | x (nm) | slope of total x | slope of added x - x0")
for row in zip(times, x_data, slope_total, slope_added):
    print("{:.2f} | {:.1f} | {:.4f} | {:.4f}".format(*row))
print(f"slope 1/3 reached at t = {time_for_slope(1 / 3):.2f} h")
print(f"slope 0.49 reached at t = {time_for_slope(0.49):.2f} h")
print(f"fitted log-log exponent, five times = {p_fit:.4f}")
print(f"largest misfit of the power law = {100 * misfit:.1f} %")
print(f"x at 16 h, power law extrapolated = {x16_power:.0f} nm")
print(f"x at 16 h, parabolic growth = {x16_true:.0f} nm")
print(f"x^2 line: k = {k_fit:.3e} nm^2/h")
print(f"x^2 line: x0 = {np.sqrt(intercept):.1f} nm")
print(f"assumed thickness noise = {100 * noise:.0f} %")
print(f"standard error of fitted exponent = {slope_error:.4f}")
print(f"scatter of x0 from weighted x^2 line = {x0_scatter:.1f} nm")
print(f"scatter of k from weighted x^2 line = {k_scatter:.2e} nm^2/h")
print(f"rate exponent 1 to 2 h, parabolic = {q_parabolic:.3f}")
print(f"rate exponent 1 to 2 h, cubic = {q_cubic:.3f}")
print("Neglected effects, each acting alone, for the same k, x0 and times")
for A, p_A, p_end, t_c, x_c, line_k, line_x0 in reaction_rows:
    print(f"A = {A:.0f} nm: fitted exponent = {p_A:.4f}")
    print(f"  local slope at 4 h = {p_end:.4f}")
    print(f"  slope crosses 1/2 at {t_c:.2f} h, x = {x_c:.0f} nm")
    print(f"  x^2 line gives k = {line_k:.3e} nm^2/h, x0 = {line_x0:.0f} nm")
print(f"stored-oxidant ratio eps = {eps:.1e}")
print(f"  change of x^2, about eps/3 = {100 * eps / 3:.3f} %")
print(f"  diffusion time lag x0^2/(6D) = {lag_seconds:.2f} s")
print(f"growth starts {60 * delay:.0f} min late: "
      f"slope at 0.25 h = {p_late:.4f}")
print(f"furnace temperature = {temperature:.0f} K")
print(f"activation energy of k = {activation:.1f} eV")
print(f"  rise of {drift:.0f} K in 4 h: k up by "
      f"{100 * (drifting_k(times[-1]) / k - 1):.2f} %")
print(f"  slope at 4 h with this rise = {p_drift:.4f}")
print(f"  rise that brings the 4 h slope to 1/2 = {rise_limit:.1f} K")
print(f"old oxide {rho:.1f} times as resistive: slope crosses 1/2")
print(f"  at {t_rho:.2f} h, x = {x_rho:.0f} nm")
print("verified")
```

Printed output:

```
parabolic constant k = 5.000e+05 nm^2/h
initial oxide x0 = 300 nm
time shift x0^2/k = 0.180 h = 10.8 min
t (h) | x (nm) | slope of total x | slope of added x - x0
0.25 | 463.7 | 0.2907 | 0.8235
0.50 | 583.1 | 0.3676 | 0.7572
1.00 | 768.1 | 0.4237 | 0.6953
2.00 | 1044.0 | 0.4587 | 0.6437
4.00 | 1445.7 | 0.4785 | 0.6038
slope 1/3 reached at t = 0.36 h
slope 0.49 reached at t = 8.82 h
fitted log-log exponent, five times = 0.4121
largest misfit of the power law = 3.4 %
x at 16 h, power law extrapolated = 2486 nm
x at 16 h, parabolic growth = 2844 nm
x^2 line: k = 5.000e+05 nm^2/h
x^2 line: x0 = 300.0 nm
assumed thickness noise = 1 %
standard error of fitted exponent = 0.0046
scatter of x0 from weighted x^2 line = 8.1 nm
scatter of k from weighted x^2 line = 7.76e+03 nm^2/h
rate exponent 1 to 2 h, parabolic = -1.000
rate exponent 1 to 2 h, cubic = -2.000
Neglected effects, each acting alone, for the same k, x0 and times
A = 100 nm: fitted exponent = 0.4154
  local slope at 4 h = 0.4879
  slope crosses 1/2 at 11.76 h, x = 2400 nm
  x^2 line gives k = 4.750e+05 nm^2/h, x0 = 275 nm
A = 200 nm: fitted exponent = 0.4172
  local slope at 4 h = 0.4968
  slope crosses 1/2 at 4.80 h, x = 1500 nm
  x^2 line gives k = 4.511e+05 nm^2/h, x0 = 254 nm
stored-oxidant ratio eps = 1.0e-03
  change of x^2, about eps/3 = 0.033 %
  diffusion time lag x0^2/(6D) = 0.22 s
growth starts 1 min late: slope at 0.25 h = 0.3024
furnace temperature = 1370 K
activation energy of k = 0.8 eV
  rise of 5 K in 4 h: k up by 2.49 %
  slope at 4 h with this rise = 0.4846
  rise that brings the 4 h slope to 1/2 = 17.5 K
old oxide 1.5 times as resistive: slope crosses 1/2
  at 3.24 h, x = 1200 nm
verified
```
